# The Displaced-Profile Work Function of Jellium and Its Density Errors: a program that tests the result

```python
"""
Result under test: for a flat jellium surface (background n_bar for x<0)
    W = v(inf) - v(0) - eps(n_bar)          displaced-profile (Mahan-Schaich)
equals
    W = v(inf) - v(-inf) - mu_bulk          Koopmans form
for the self-consistent density. For an approximate density the errors are
    4 pi int_{x>0} x dn dx   and   4 pi int x dn dx   respectively,
and both equal -<f - f_true | K | dn>, where f is the shape of the removed
charge, f_true the true one and K the second variation of the energy.
Symbols: v = electrostatic potential energy of an electron, eps = bulk energy
per electron, mu_bulk = d(n eps)/dn, psi = sqrt(density), beta = decay constant
of a double-exponential trial density. Atomic units inside, eV and nm in print.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import minimize_scalar
from scipy.constants import value

EV = value('Hartree energy in eV')
NM = value('Bohr radius') * 1e9
MJ = value('Hartree energy') / value('Bohr radius')**2 * 1e3
KT = value('Boltzmann constant in eV/K') * 300.0 / EV
PI = np.pi
LAM = 0.25                       # von Weizsaecker coefficient
C_TF = 0.3 * (3 * PI**2)**(2 / 3)
C_X = (3 / PI)**(1 / 3)
DEPTH, VACUUM = 60.0, 20.0       # extent of the surface grid


def density_of(rs):
    return 3 / (4 * PI * rs**3)


def energy_per_electron(n):
    n = np.maximum(n, 1e-40)
    rs = (3 / (4 * PI * n))**(1 / 3)
    return C_TF * n**(2/3) - 0.75 * C_X * n**(1/3) - 0.44 / (rs + 7.8)


def xc_potential(n):
    n = np.maximum(n, 1e-40)
    rs = (3 / (4 * PI * n))**(1 / 3)
    return (-C_X * n**(1/3) - 0.44 / (rs + 7.8)
            - 0.44 * rs / (3 * (rs + 7.8)**2))


def local_potential(n):
    """d(n eps)/dn"""
    return 5 / 3 * C_TF * np.maximum(n, 1e-40)**(2/3) + xc_potential(n)


def n_times_slope(n):
    """n * d(local_potential)/dn"""
    n = np.maximum(n, 1e-40)
    rs = (3 / (4 * PI * n))**(1 / 3)
    dvc_drs = 0.88 / 3 * (1 / (rs + 7.8)**2 + rs / (rs + 7.8)**3)
    return (10 / 9 * C_TF * n**(2/3) - C_X / 3 * n**(1/3)
            - rs / 3 * dvc_drs)


def make_grid(h):
    left = int(round(DEPTH / h))
    index = np.arange(-left, int(round(VACUUM / h)) + 1)
    step = np.where(index < 0, 1.0, 0.0)
    step[left] = 0.5             # background edge lies on a node
    return index * h, step, left


def solve_surface(rs, h=0.05, removed=0.0, v_ext=None, start=None):
    """Newton solution; removed = electrons taken away per unit area."""
    x, step, edge = make_grid(h)
    size, nb = len(x), density_of(rs)
    mu = float(local_potential(nb))
    v_ext = np.zeros(size) if v_ext is None else v_ext
    inner = np.ones(size)
    inner[[0, -1]] = 0
    P = sp.diags(inner)
    lap = P @ sp.diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(size, size)) / h**2
    vbc = sp.lil_matrix((size, size))
    vbc[0, 0] = 1.0
    vbc[size - 1, size - 1] = 1 / h
    vbc[size - 1, size - 2] = -1 / h
    vbc = vbc.tocsr()
    psi_bc = np.zeros(size)
    psi_bc[0] = np.sqrt(nb)
    field = np.zeros(size)
    field[-1] = 4 * PI * removed

    def residual(y):
        psi, v = y[:size], y[size:]
        u = local_potential(psi**2) + v + v_ext - mu
        r1 = -LAM/2 * (lap @ psi) + inner*u*psi + (1-inner)*(psi-psi_bc)
        r2 = lap @ v - inner*4*PI*(nb*step - psi**2) + vbc @ v - field
        return np.concatenate([r1, r2])

    def stiffness(psi, v):
        u = local_potential(psi**2) + v + v_ext - mu
        return -LAM/2 * lap + sp.diags(inner*(u + 2*n_times_slope(psi**2)))

    for width in (0.65, 0.9, 0.5, 1.2, 0.35):
        if start is not None:
            y = start.copy()
        else:
            guess = nb / (1 + np.exp(np.clip(x / width, -600, 600)))
            slope = 4 * PI * h * np.cumsum(nb * step - guess)
            pot = np.concatenate([[0], h * np.cumsum(slope)[:-1]])
            y = np.concatenate([np.sqrt(guess), pot])
        for _ in range(80):
            psi, v = y[:size], y[size:]
            jac = sp.bmat([[stiffness(psi, v) + sp.diags(1 - inner),
                            sp.diags(inner * psi)],
                           [sp.diags(8 * PI * inner * psi), lap + vbc]],
                          format='csc')
            r = residual(y)
            move = spsolve(jac, -r)
            if not np.all(np.isfinite(move)):
                break
            if np.max(np.abs(move)) < 1e-8:
                y = y + move
                psi, v = y[:size], y[size:]
                if psi.min() > -1e-7:
                    return dict(x=x, h=h, step=step, edge=edge, nb=nb, mu=mu,
                                psi=psi, v=v, y=y, A=stiffness(psi, v),
                                eps=float(energy_per_electron(nb)))
                break
            t = 1.0
            while (t > 0.01 and np.linalg.norm(residual(y + t * move))
                   > np.linalg.norm(r)):
                t /= 2
            y = y + t * move
    raise RuntimeError('surface solution not found')


def koopmans(sol):
    return sol['v'][-1] - sol['v'][0] - sol['mu']


def displaced(sol):
    return sol['v'][-1] - sol['v'][sol['edge']] - sol['eps']


def total_energy(n, nb, step, h):
    """Energy per area in the window, electrons removed sit at its right end."""
    psi = np.sqrt(np.maximum(n, 0))
    charge = h * np.cumsum(nb * step - n)
    return (h * np.sum(n * energy_per_electron(n))
            + LAM / 2 * np.sum(np.diff(psi)**2) / h
            + 2 * PI * h * np.sum(charge**2))


def double_exponential(x, nb, beta):
    tail = 0.5 * np.exp(-beta * np.abs(x))
    return nb * np.where(x < 0, 1 - tail, tail)


def blob(x, depth):
    return np.exp(-(x + depth)**2 / 8) / np.sqrt(8 * PI)


# local potential is the derivative of the bulk energy density
for n0 in (1e-4, density_of(4.0), density_of(2.0)):
    d = 1e-4 * n0
    num = ((n0+d)*energy_per_electron(n0+d)
           - (n0-d)*energy_per_electron(n0-d)) / (2*d)
    assert abs(num - local_potential(n0)) < 1e-7

# ---- self-consistent surfaces and double-exponential trial densities
surfaces = {}
for rs in (4.0, 2.0):
    s = solve_surface(rs)
    assert koopmans(s) > 0
    assert abs(koopmans(s) - displaced(s)) < 1e-4     # mesh error of order h^2
    x, h, nb, step = s['x'], s['h'], s['nb'], s['step']
    best = minimize_scalar(lambda b: total_energy(
        double_exponential(x, nb, b), nb, step, h),
        bounds=(0.4, 4.0), method='bounded', options={'xatol': 1e-6})
    beta = best.x
    assert 0.45 < beta < 3.9
    excess = best.fun - total_energy(s['psi']**2, nb, step, h)
    assert excess > 0
    trial_k = lambda b, q=s: 4*PI*q['nb']/b**2 - q['mu']
    trial_d = lambda b, q=s: 2*PI*q['nb']/b**2 - q['eps']
    # work functions from the definition: energy change on removing charge
    q = 2e-5
    e_shift = [total_energy(double_exponential(x + t*q/nb, nb, beta),
                            nb, step, h) for t in (1, -1)]
    e_bulk = [total_energy(double_exponential(x, nb, beta)
                           - t*q*blob(x, 30.0), nb, step, h) for t in (1, -1)]
    w_shift = (e_shift[0] - e_shift[1]) / (2*q)
    w_bulk = (e_bulk[0] - e_bulk[1]) / (2*q)
    assert abs(w_shift - trial_d(beta)) < 3e-4        # mesh error of order h^2
    assert abs(w_bulk - trial_k(beta)) < 3e-4
    surfaces[rs] = dict(sol=s, beta=beta, excess=excess, k=trial_k, d=trial_d,
                        w_shift=w_shift, w_bulk=w_bulk)

ref = surfaces[4.0]['sol']
fine = solve_surface(4.0, h=0.025)
mesh_shift = koopmans(fine) - koopmans(ref)
assert abs(mesh_shift) < 2e-4

# ---- true shape of the removed charge, from weakly charged surfaces
x, h, nb, psi = ref['x'], ref['h'], ref['nb'], ref['psi']
q = 2e-5
plus = solve_surface(4.0, removed=q, start=ref['y'])
minus = solve_surface(4.0, removed=-q, start=ref['y'])
chi_true = -(plus['psi'] - minus['psi']) / (2*q)
f_true = -(plus['psi']**2 - minus['psi']**2) / (2*q)
assert abs(h*np.sum(f_true) - 1) < 1e-3
image_plane = h*np.sum(x*f_true)
chi_disp = -np.gradient(psi, h) / nb
f_disp = 2*psi*chi_disp
centroid_disp = h*np.sum(x*f_disp)
assert abs(centroid_disp) < 5e-3


def metric(chi1, chi2):
    """Second variation of the energy for density changes 2 psi chi."""
    c1 = h*np.cumsum(2*psi*chi1)
    c2 = h*np.cumsum(2*psi*chi2)
    return 2*h*np.dot(chi1, ref['A'] @ chi2) + 4*PI*h*np.dot(c1, c2)


def chi_blob(depth):
    g = blob(x, depth)
    return np.where(x < 0, g / (2*np.maximum(psi, 1e-3)), 0.0)


# first-order error formula, for several neutral density errors
for centre, wave in ((-1.0, 0.9), (1.0, 0.6), (-3.0, 1.3)):
    envelope = psi**2 * np.exp(-(x - centre)**2 / 8)
    dn = envelope*np.cos(wave*x)
    dn = dn - envelope*np.sum(dn)/np.sum(envelope)
    weight = np.exp(-(x - centre)**2 / 8)
    shift = np.sum(envelope*np.cos(wave*x))/np.sum(envelope)
    chi = 0.5*psi*weight*(np.cos(wave*x) - shift)
    err_d = 4*PI*h*np.sum((x*dn)[x > 0])
    err_k = 4*PI*h*np.sum(x*dn)
    scale = 4*PI*h*np.sum(np.abs(x*dn))
    assert abs(err_d + metric(chi_disp - chi_true, chi)) < 5e-3*scale
    assert abs(err_k + metric(chi_blob(40.0) - chi_true, chi)) < 5e-3*scale

# worst errors at a fixed excess surface energy of 1 mJ/m^2
root = np.sqrt(2*1.0/MJ)
norm_disp = np.sqrt(metric(chi_disp - chi_true, chi_disp - chi_true))
depths = (10.0, 20.0, 40.0)
worst_k, same_d = [], []
for m in depths:
    chi = chi_true - chi_blob(m)
    dn = 2*psi*chi
    length = np.sqrt(metric(chi, chi))
    worst_k.append(abs(4*PI*h*np.sum(x*dn))/length)
    same_d.append(abs(4*PI*h*np.sum((x*dn)[x > 0]))/length)
    assert same_d[-1] <= norm_disp*1.01
    assert worst_k[-1] > norm_disp
growth = np.log(worst_k[2]/worst_k[1])/np.log(2)
assert 0.4 < growth < 0.6

# shift of W by a weak outside potential is -int f_true * potential
bump = 1e-4*np.exp(-(x - 0.5)**2)
up = solve_surface(4.0, v_ext=bump, start=ref['y'])
down = solve_surface(4.0, v_ext=-bump, start=ref['y'])
num = (koopmans(up) - koopmans(down))/2
assert abs(num + h*np.sum(f_true*bump)) < 5e-3*abs(num)

# ---- lattice effect: bcc planes of empty-core ions in place of the background
eps_slope = -3*(ref['mu'] - ref['eps'])/4.0           # d eps / d r_s
core = np.sqrt((eps_slope + 0.9/4.0**2)*4.0**4/4.5)
cube = (2/nb)**(1/3)
face_shift = {}
for face, gap in (('110', cube/np.sqrt(2)), ('100', cube/2)):
    assert core < gap/2
    u = np.abs(np.mod(x, gap) - gap/2)
    dv = -2*PI*nb*(gap/2 - u)**2 + 2*PI*nb*gap*np.maximum(core - u, 0)
    face_shift[face] = -h*np.sum(f_true*np.where(x < 0, dv, 0))
fermi = 0.5*(3*PI**2*nb)**(2/3)
thermal = PI**2*KT**2/(12*fermi)


# ---- Kohn-Sham slabs with the same exchange and correlation
def kohn_sham_slab(thick, h):
    nb = density_of(4.0)
    e = int(round(thick/2/h))
    m = e + int(round(18.0/h))
    i = np.abs(np.arange(-m, m + 1))
    back = nb*np.where(i < e, 1.0, np.where(i == e, 0.5, 0.0))
    areal = h*np.sum(back)
    n_xc = nb/(1 + np.exp((i*h - thick/2)/0.7))
    v = -0.034*n_xc/nb
    size = len(i)
    # damping of charge sloshing: follows the electrons, absent in vacuum,
    # and cancels from the Poisson equation at convergence
    k2 = (n_xc/nb)**(1/3)
    band = np.zeros((3, size))
    band[0, 1:] = band[2, :-1] = 1/h**2
    band[1] = -2/h**2 - k2
    band[1, [0, -1]] += 1/h**2       # zero field at both ends (neutral slab)
    off = -0.5/h**2*np.ones(size - 1)
    count = np.arange(1, 17)
    outputs, defects = [], []
    for cycle in range(600):
        e_sub, phi = eigh_tridiagonal(1/h**2 + v + xc_potential(n_xc), off,
                                      select='i', select_range=(0, 15))
        ef = np.min((PI*areal + np.cumsum(e_sub))/count)
        n = (phi**2/h) @ (np.maximum(ef - e_sub, 0)/PI)
        v_new = solve_banded((1, 1), band, 4*PI*(back - n) - k2*v)
        v_new = v_new - v_new[0]     # vacuum level is the zero of energy
        change = max(np.max(np.abs(v_new - v)), np.max(np.abs(n - n_xc)))
        if change < 1e-8:
            # edge potential must match the dipole of the outside electrons
            dipole = 4*PI*h**2*np.sum(np.arange(size - m - e)*n[m + e:])
            assert abs(v_new[m + e] + dipole) < 1e-5
            return -ef, -v_new[m + e] - float(energy_per_electron(nb))
        # Anderson acceleration on potential and (scaled) density
        old = np.concatenate([v, 10*n_xc])
        new = np.concatenate([v_new, 5*(n + n_xc)])
        if cycle >= 15:
            outputs = (outputs + [new])[-7:]
            defects = (defects + [new - old])[-7:]
        if len(outputs) > 1:
            d_def = np.diff(np.array(defects), axis=0).T
            d_out = np.diff(np.array(outputs), axis=0).T
            mix = np.linalg.lstsq(d_def, defects[-1], rcond=1e-10)[0]
            new = new - d_out @ mix
        v, n_xc = new[:size], new[size:]/10
    raise RuntimeError('slab not converged, last change %.2e' % change)


# W oscillates with thickness: a pair mean still varies by about 0.01 eV, and
# the thin and thick pairs lie at nearly the same phase of the oscillation
slab = {t: kohn_sham_slab(t, 0.125) for t in (40.0, 43.25, 60.0, 63.25)}
thin = np.mean([slab[40.0], slab[43.25]], axis=0)
thick = np.mean([slab[60.0], slab[63.25]], axis=0)
slab_mesh = kohn_sham_slab(40.0, 0.0625)[0] - slab[40.0][0]
assert abs(thick[0] - thick[1])*EV < 0.05             # finite slab thickness
assert abs(thick[0] - thin[0])*EV < 0.1

# ---- printed numbers
for rs in (4.0, 2.0):
    c = surfaces[rs]
    s, b = c['sol'], c['beta']
    print(f"r_s = {rs:.0f} bohr: density {s['nb']/NM**3:.2f} nm^-3")
    print(f" bulk energy per electron {s['eps']*EV:.3f} eV")
    print(f" bulk chemical potential {s['mu']*EV:.3f} eV")
    print(f" n d(eps)/dn {(s['mu']-s['eps'])*EV:.4f} eV")
    print(f" v(0)-v(-inf) {(s['v'][s['edge']]-s['v'][0])*EV:.4f} eV")
    print(f" v(inf)-v(0) {(s['v'][-1]-s['v'][s['edge']])*EV:.4f} eV")
    print(f" self-consistent W, Koopmans {koopmans(s)*EV:.4f} eV")
    print(f" self-consistent W, displaced {displaced(s)*EV:.4f} eV")
    print(f" best trial beta {b/NM:.2f} nm^-1")
    print(f" trial excess surface energy {c['excess']*MJ:.2f} mJ/m^2")
    print(f" W by energy difference: displaced {c['w_shift']*EV:.3f} eV,"
          f" bulk removal {c['w_bulk']*EV:.3f} eV")
    for g in (0.9, 1.0, 1.1):
        print(f" trial {g:.1f} beta: Koopmans {c['k'](g*b)*EV:.3f} eV,"
              f" displaced {c['d'](g*b)*EV:.3f} eV")
print("All lines below: r_s = 4 bohr")
print(f"W shift on halving the mesh {mesh_shift*EV:.5f} eV")
print(f"centroid of true removed charge {image_plane*NM:.4f} nm")
print(f"centroid of displaced-profile charge {centroid_disp*NM:.5f} nm")
print("Errors of W at 1 mJ/m^2 excess surface energy (linear theory):")
print(f" displaced, upper bound {norm_disp*root*EV:.3f} eV")
for m, a, b in zip(depths, worst_k, same_d):
    print(f" charge moved from depth {m*NM:.2f} nm: Koopmans"
          f" {a*root*EV:.3f} eV, displaced {b*root*EV:.3f} eV")
print(f" growth exponent of Koopmans error with depth {growth:.3f}")
print(f"Kohn-Sham slab pair, mean W: Koopmans {thick[0]*EV:.3f} eV,"
      f" displaced {thick[1]*EV:.3f} eV")
print(f" mean slab thicknesses {41.625*NM:.2f} and {61.625*NM:.2f} nm")
print(f" shift of mean W, thin to thick pair {(thick[0]-thin[0])*EV:.4f} eV")
print(f" shift of W on halving the slab mesh {slab_mesh*EV:.4f} eV")
print(f" Kohn-Sham minus gradient-model W {(thick[0]-koopmans(ref))*EV:.3f} eV")
print(f"empty-core radius from bulk equilibrium {core*NM:.4f} nm")
for face in face_shift:
    print(f" first-order gradient-model lattice shift of W, bcc({face})"
          f" {face_shift[face]*EV:.3f} eV")
print(f"free-electron thermal drop of chemical potential, 300 K {thermal*EV:.6f} eV")
print("finished without a failed check")
```

Printed output:

```
r_s = 4 bohr: density 25.17 nm^-3
 bulk energy per electron -2.252 eV
 bulk chemical potential -2.153 eV
 n d(eps)/dn 0.0992 eV
 v(0)-v(-inf) 0.0992 eV
 v(inf)-v(0) 0.5737 eV
 self-consistent W, Koopmans 2.8259 eV
 self-consistent W, displaced 2.8260 eV
 best trial beta 19.10 nm^-1
 trial excess surface energy 14.68 mJ/m^2
 W by energy difference: displaced 2.876 eV, bulk removal 3.401 eV
 trial 0.9 beta: Koopmans 3.694 eV, displaced 3.023 eV
 trial 1.0 beta: Koopmans 3.401 eV, displaced 2.876 eV
 trial 1.1 beta: Koopmans 3.184 eV, displaced 2.768 eV
r_s = 2 bohr: density 201.38 nm^-3
 bulk energy per electron 0.061 eV
 bulk chemical potential 2.912 eV
 n d(eps)/dn 2.8502 eV
 v(0)-v(-inf) 2.8501 eV
 v(inf)-v(0) 3.7609 eV
 self-consistent W, Koopmans 3.6994 eV
 self-consistent W, displaced 3.6995 eV
 best trial beta 21.87 nm^-1
 trial excess surface energy 80.38 mJ/m^2
 W by energy difference: displaced 3.747 eV, bulk removal 4.703 eV
 trial 0.9 beta: Koopmans 6.492 eV, displaced 4.640 eV
 trial 1.0 beta: Koopmans 4.705 eV, displaced 3.747 eV
 trial 1.1 beta: Koopmans 3.383 eV, displaced 3.086 eV
All lines below: r_s = 4 bohr
W shift on halving the mesh 0.00008 eV
centroid of true removed charge 0.0596 nm
centroid of displaced-profile charge -0.00001 nm
Errors of W at 1 mJ/m^2 excess surface energy (linear theory):
 displaced, upper bound 0.087 eV
 charge moved from depth 0.53 nm: Koopmans 0.383 eV, displaced 0.039 eV
 charge moved from depth 1.06 nm: Koopmans 0.515 eV, displaced 0.027 eV
 charge moved from depth 2.12 nm: Koopmans 0.710 eV, displaced 0.019 eV
 growth exponent of Koopmans error with depth 0.463
Kohn-Sham slab pair, mean W: Koopmans 3.062 eV, displaced 3.066 eV
 mean slab thicknesses 2.20 and 3.26 nm
 shift of mean W, thin to thick pair 0.0001 eV
 shift of W on halving the slab mesh 0.0006 eV
 Kohn-Sham minus gradient-model W 0.236 eV
empty-core radius from bulk equilibrium 0.0923 nm
 first-order gradient-model lattice shift of W, bcc(110) 0.073 eV
 first-order gradient-model lattice shift of W, bcc(100) -0.189 eV
free-electron thermal drop of chemical potential, 300 K 0.000176 eV
finished without a failed check
```
